Effective Permittivity of a Tilted Uniaxial Film Between Parallel Electrodes

A capacitor built on a layered insulator has a capacitance that depends on how the layers lie. In hexagonal boron nitride the lattice and the electrons respond more strongly to a field in the layers than to one across them. If the layers are tilted against the electrodes, the displacement D is no longer parallel to the field E, and two answers suggest themselves for the permittivity that a capacitance measurement returns. One takes the normal-normal component of the permittivity tensor; the other takes the reciprocal of that component of the inverse tensor. The electrodes and the lateral extent of the film decide between them.

**The wide, uniform film**

Let the film fill the space 0 < z < t between two flat metal electrodes, with unit normal n along z. The lower electrode is at potential V and the upper at zero. The film is linear, lossless, free of space charge and a single crystal domain, and the frequency is well below its lattice resonances. Its relative permittivity ε is then a real, symmetric, positive definite tensor, the same at every point. In SI units

curl E = 0, div D = 0, D = ε₀ ε·E. (1)

With E = −∇φ, the potential satisfies

∇·(ε·∇φ) = 0, φ(z = 0) = V, φ(z = t) = 0. (2)

The linear potential φ = V(1 − z/t) meets both boundary conditions. Its gradient is constant, so ε·∇φ is constant too and has no divergence. Hence

E = (V/t) n. (3)

To show that no other solution exists, take a film that repeats periodically in the lateral directions, with a period as large as desired. Let u be the difference of two periodic solutions. It vanishes on both electrodes and obeys ∇·(ε·∇u) = 0. Multiplying by u and integrating by parts over one period gives

∫ ∇u·ε·∇u dv = ∮ u (ε·∇u)·dS = 0. (4)

The surface integral vanishes on the electrodes because u = 0 there, and opposite lateral faces cancel. Since ε is positive definite, ∇u = 0 everywhere, and therefore u = 0.

At the lower electrode n points from metal into film, so Gauss's law gives the charge per area

σ = n·D = ε₀ (n·ε·n) V/t. (5)

The effective permittivity is defined by C/A = σ/V = ε₀ ε_eff/t. Comparison with (5) gives

ε_eff = n·ε·n = ε_zz. (6)

The electrodes fix the direction of E, not that of D. The lateral displacement is in general not zero, but it is uniform, so it leaves no charge inside the film. It contributes nothing to the electrode charge, which depends on the normal component alone.

**Dependence on tilt**

Let the unit vector c be the optic axis, with permittivity ε_c along it and ε_ab across it. The projector on the axis is c cᵀ, and the projector on the plane across it is I − c cᵀ. Therefore

ε = ε_ab (I − c cᵀ) + ε_c c cᵀ = ε_ab I + (ε_c − ε_ab) c cᵀ. (7)

Let θ be the angle between c and n, so that n·c = cosθ. Then

n·ε·n = ε_ab + (ε_c − ε_ab) cos²θ,

and with 1 − cos²θ = sin²θ,

ε_eff(θ) = ε_ab sin²θ + ε_c cos²θ. (8)

The azimuth of the axis does not enter, because n·c does not contain it. Flat layers (θ = 0) give ε_c, and upright layers (θ = 90°) give ε_ab. The slope is

dε_eff/dθ = (ε_ab − ε_c) sin2θ. (9)

It vanishes at both ends, so a small misalignment of a flat or upright film changes the capacitance only in second order. The slope is greatest at 45°; the relative slope, divided by ε_eff, is greatest where tan²θ = ε_c/ε_ab.

**When lateral displacement is blocked**

Choose x so that c = (sinθ, 0, cosθ). From (7),

ε_xx = ε_ab cos²θ + ε_c sin²θ,
ε_zz = ε_ab sin²θ + ε_c cos²θ,
ε_xz = (ε_c − ε_ab) sinθ cosθ. (10)

Now suppose that something forces D_x = 0 throughout. Then ε_xx E_x + ε_xz E_z = 0, so a lateral field E_x = −(ε_xz/ε_xx) E_z must appear. Inserting it in D_z = ε₀(ε_xz E_x + ε_zz E_z) gives the permittivity

ε_bl = ε_zz − ε_xz²/ε_xx = (ε_xx ε_zz − ε_xz²)/ε_xx. (11)

With s = sinθ and q = cosθ, the numerator is

(ε_ab q² + ε_c s²)(ε_ab s² + ε_c q²) − (ε_c − ε_ab)² s²q²
= ε_ab ε_c (q⁴ + s⁴) + 2 ε_ab ε_c s²q²
= ε_ab ε_c (q² + s²)² = ε_ab ε_c. (12)

The terms in ε_ab² and ε_c² have cancelled. Dividing ε_xx by this product gives

1/ε_bl = sin²θ/ε_ab + cos²θ/ε_c = n·ε⁻¹·n. (13)

By (11), ε_bl cannot exceed ε_zz. The two agree when ε_xz = 0, that is, for flat layers, upright layers or an isotropic film.

**A strip of finite width**

A strip of width w, long in y, connects the two cases. Its optic axis lies in the xz plane as in (10), so the layers lean across the strip. Let its side walls be insulated, meaning that D_x = 0 there; this neglects the flux that leaks into the surroundings.

An upper bound on its capacitance follows from the energy at fixed voltage, W[φ] = (ε₀/2)∫∇φ·ε·∇φ dv. For the true potential φ₀, integration by parts gives W = QV/2 = CV²/2. Add a function u that vanishes on the electrodes. The cross term ε₀∫∇u·ε·∇φ₀ dv becomes a surface integral of uD, which is zero on the electrodes because u = 0 and zero on the walls because D_x = 0. What remains is the positive energy of u, so W[φ₀ + u] ≥ CV²/2. The linear potential as trial has W = ε₀ ε_zz V²A/(2t), hence C ≤ ε₀ ε_zz A/t.

A lower bound follows from the energy at fixed charge Q, U[D] = (1/2ε₀)∫D·ε⁻¹·D dv. Add to the true D₀ a divergence-free field d that has no flux through the walls and no net flux through either electrode. The cross term is ∫d·E₀ dv = −∮φ₀ d·dS. It vanishes because φ₀ is constant on each electrode. Thus U ≥ Q²/(2C) for every such trial. The uniform trial D = (Q/A)n has U = Q²t (n·ε⁻¹·n)/(2ε₀A), hence 1/C ≤ t/(ε₀ ε_bl A). Together,

ε_bl ≤ ε_eff(w) ≤ ε_zz. (14)

To see which bound is approached, consider how far a wall disturbs the field. In the variable ξ = x − (ε_xz/ε_zz) z, with z kept as the other variable, the mixed derivative drops out of (2):

(ε_xx − ε_xz²/ε_zz) ∂²φ/∂ξ² + ε_zz ∂²φ/∂z² = 0. (15)

By (12) the first coefficient is ε_ab ε_c/ε_zz. A disturbance that vanishes on both electrodes is a sum of terms sin(mπz/t) exp(−mξ/ℓ), with m = 1, 2, … and

ℓ = t √(ε_ab ε_c)/(π ε_zz). (16)

The wall is therefore felt over a distance of order t. A strip with w ≫ t loses a fixed amount of charge at its walls, so that

ε_eff(w) ≈ ε_zz (1 − b t/w), w ≫ t, (17)

where b is a number set by the tensor.

For a tall, narrow strip write D_x = ∂ψ/∂z and D_z = −∂ψ/∂x, which makes div D = 0. Inverting the tensor in the xz plane and imposing curl E = 0 gives

ε_xx ∂²ψ/∂x² + 2ε_xz ∂²ψ/∂x∂z + ε_zz ∂²ψ/∂z² = 0. (18)

This is the equation obeyed by φ, but now ψ is constant on each side wall. The same argument with x and z exchanged shows that disturbances from the electrodes die out over w√(ε_ab ε_c)/(π ε_xx). Between them D points along n, and ε_eff tends to ε_bl as w/t → 0. If the axis is turned in azimuth, the walls block D_x only, and the limit is ε_zz − ε_xz²/ε_xx with the components of the turned tensor. For ε_c = 3.5, ε_ab = 7 and θ = 30° it is 4.00 for an axis leaning across the strip, 4.20 at 45° azimuth, and 4.375, the full ε_zz, for an axis leaning along the strip.

Both limits were tested with finite-element solutions of (2) for ε_c = 3.5 and ε_ab = 7. For widths 6t and 12t, the difference of the two capacitances removes the wall contribution and leaves that of an undisturbed width 6t. It reproduced (8) at tilts of 0°, 30°, 60°, 75° and 90°, the 60° case with the axis turned 40° in azimuth. For narrow strips of heights 6w and 12w, the difference of the inverse capacitances reproduced (13) at 30° and 60°. The largest relative error was 1.1 × 10⁻⁹ in each set.

**Twinned films**

Insulated walls may seem artificial, but a film can supply them itself. Let it consist of grains of equal width g, long in y, whose axes lean alternately by +θ and −θ in the xz plane. Reflection x → −x about any grain boundary turns the film into itself. By uniqueness the potential is even under this reflection, so D_x is odd. At an uncharged boundary D_x, being the normal component, is also continuous. A quantity both odd and continuous is zero at the mirror plane. Each grain is therefore an insulated strip of width g.

Every grain has the same ε_zz, yet the film obeys (8) only if g ≫ t. For g ≪ t it obeys (13). A separate solution of the periodic twinned film with g = t and θ = 30° agreed with the insulated strip to 3 × 10⁻¹³ in ε_eff.

**A boron nitride film**

Take t = 10 nm and V = 2 V, a field of 2 MV/cm, with rough static values for hexagonal boron nitride, ε_c = 3.5 and ε_ab = 7. For θ = 30°, sin²θ = 0.25 and cos²θ = 0.75, so

ε_eff = 7 × 0.25 + 3.5 × 0.75 = 4.375,
1/ε_bl = 0.25/7 + 0.75/3.5 = 0.250, ε_bl = 4.000. (19)

The extra digits serve the comparison; the inputs justify no more than two. The capacitance per area is

C/A = (8.854 × 10⁻¹² F/m) × 4.375/(10⁻⁸ m) = 0.387 μF/cm². (20)

The electrode charge at 2 V is 0.775 μC/cm². The lateral displacement is −0.268 μC/cm², so D leans from the normal by arctan(0.268/0.775) = 19°, although E does not lean at all. With a rough permittivity of 3.9 for silicon dioxide, the equivalent oxide thickness is 3.9 × 10 nm/4.375 = 8.9 nm. At fixed thickness it falls from 11.1 nm for flat layers to 5.6 nm for upright ones. At 30° the slope (9) is 0.053 per degree, or 1.2 % of ε_eff per degree.

If the film is twinned, ε_eff is 4.33 for grains 50 nm wide, 4.16 for 10 nm and 4.03 for 2 nm. Halving the mesh spacing moved these values by less than 0.0004. The fine-grain limit lies 8.6 % below the single-domain value. The 2 nm case spans only a few atomic layers, where a continuum tensor is itself doubtful. Texture also matters when tilt is inferred from capacitance. A finely twinned film with ε_eff = 4.00, read with (8), gives sin²θ = (4.00 − 3.50)/3.50 = 0.143 and θ = 22° instead of 30°.

**Torque and dielectric strength**

The field exerts a torque per volume P×E on the polarization P. Since D = ε₀E + P, this equals D×E. Its y component, positive when it increases θ, is

τ = D_z E_x − D_x E_z = ε₀ (ε_ab − ε_c) sinθ cosθ E². (21)

By (9) this is also the tilt derivative of ½ε₀ε_eff E², as virtual work at fixed voltage requires. For ε_ab > ε_c the torque turns the layers towards the field. Here it is 0.54 MPa. Divided by a rough shear modulus of 5 GPa, it gives 0.006° as a generous estimate of the rotation; bonding to rigid electrodes would reduce it further. The effect is negligible.

Upright layers double the capacitance of flat ones at fixed thickness, but the dielectric strength is anisotropic as well. Rough breakdown fields are 10 MV/cm along c and 3 MV/cm in the layers. At 2 MV/cm the upright film stands at 0.67 of its limit and the flat one at 0.2. The largest charge a film can hold scales as permittivity times breakdown field: 3.5 × 10 = 35 for flat layers against 7 × 3 = 21 for upright ones, in the same units. With these values the upright film gains capacitance and loses charge capacity.

**Comparison with real devices**

The thickness and field are plausible for a boron nitride insulator between metals, but a uniform 30° tilt is an illustration, not a typical film. An equivalent oxide thickness near 9 nm is also far above the roughly 1 nm of scaled transistors. At this tilt, and with the rough inputs below, texture is the largest of the departures estimated here: fine twinning lowers the capacitance by up to 8.6 %. The ranking is not general. Field penetration into the metals, treated next, is larger for tilts below about 17° or above about 67°, or for a screening length above 0.11 nm. At 10° tilt fine twinning costs only 1.4 %.

Next comes field penetration into the metals. If the field decays in each metal over a screening length λ, its surface value σ/ε₀ adds a voltage σλ/ε₀. Thus t/ε_eff is replaced by t/ε_eff + 2λ. For a rough λ = 0.05 nm the capacitance is divided by 1 + 0.10 × 4.375/10 = 1.044, a loss of 4.2 %. The relative loss grows as the film is thinned. A semiconductor electrode adds a series capacitance of its own, which is not included here.

A Gaussian tilt spread of standard deviation δ, in grains much wider than t, multiplies cos2θ by exp(−2δ²) in the average of (8), since ε_eff = (ε_ab + ε_c)/2 − ½(ε_ab − ε_c) cos2θ. For δ = 5° the mean rises by 0.3 %. Insulated walls 1000 nm apart cost 0.06 % by (17), with b = 0.056 taken from the 50 nm result; stray flux outside the film is not counted, and for thin electrodes in vacuum it would add roughly 0.5 %, more than the walls take away. That figure is for two electrodes as wide as the film; a top electrode of the same width on a film and lower electrode that extend beyond it gains nearly 2 %. An assumed temperature coefficient of 10⁻⁴ per K would shift the permittivity by 1 % between 300 and 400 K.

Leakage through a perfect film depends steeply on the barrier height, and is negligible at this thickness if the barrier is high. With a rough barrier of 3 eV, lowered by 0.54 eV for the image force in vacuum, and a tunnelling mass of 0.3 electron masses, a semiclassical estimate for electrodes at zero temperature gives a direct tunnelling current of a few times 10⁻²² A/cm². Thermionic emission over the same barrier at 400 K is smaller still. Electrons that are first thermally excited and then tunnel are left out of both estimates. At 400 K they dominate: the same semiclassical barrier gives them about 10⁻¹⁸ A/cm², which is still negligible. A lower barrier changes this by many orders of magnitude. A rough 1.5 eV, of the size quoted for holes at graphitic contacts, with a mass of 0.5 and the image force screened by a permittivity of 4, gives about 10⁻⁹ A/cm² at 300 K and a few times 10⁻⁷ A/cm² at 400 K; a mass of 0.3 raises the latter to about 10⁻⁵ A/cm². None of these estimates covers conduction through traps or grain boundaries, which can dominate in a defective film. The numerical output lists the remaining values.

Numbers as computed

```
permittivity along c (rough input): 3.5
permittivity in layers (rough input): 7.0
thickness: 10 nm; voltage: 2 V
field: 2.00 MV/cm
SiO2 permittivity for EOT (rough input): 3.9
tilt deg | eps_eff | blocked eps | C uF/cm2 | EOT nm
  0 | 3.500 | 3.500 | 0.3099 | 11.14
 30 | 4.375 | 4.000 | 0.3874 | 8.91
 45 | 5.250 | 4.667 | 0.4648 | 7.43
 60 | 6.125 | 5.600 | 0.5423 | 6.37
 90 | 7.000 | 7.000 | 0.6198 | 5.57
tilt of worked film: 30 deg
tensor xx, zz, xz: 6.125, 4.375, -1.516
eps_xz^2/eps_xx: 0.375
electrode charge: 0.7747 uC/cm2
lateral displacement: -0.2684 uC/cm2
angle of D from normal: 19.11 deg
slope of eps_eff: 0.0529 per deg
largest relative error, wide-film test: 1.1e-09
largest relative error, narrow-column test: 1.1e-09
twinned film minus insulated strip: 2.7e-13
twin grain width nm | eps_eff | shift on halving mesh
2 | 4.032 | -6.8e-05
10 | 4.160 | -3.7e-04
50 | 4.326 | -8.9e-05
fine-twin loss of capacitance: 8.57 %
edge constant (loss times width/thickness): 0.056
insulated-edge loss at 1000 nm width: 0.056 %
screening length per metal (rough input): 0.05 nm
metal-screening loss: 4.19 %
tilt spread (input): 5 deg
tilt-spread change: 0.30 %
breakdown along c, in layers (rough): 10, 3 MV/cm
field along c: 1.73 MV/cm
field in layers: 1.00 MV/cm
upright layers, field/breakdown: 0.67
barrier, mass ratio (rough): 3.0 eV, 0.3
image lowering, vacuum bound: 0.537 eV
direct tunnelling current: 4e-22 A/cm2
thermionic current at 400 K: 2e-24 A/cm2
thermal coefficient (assumed): 1e-04 per K
permittivity drift 300 to 400 K: 1.0 %
torque density: 0.537 MPa
shear modulus (rough input): 5 GPa
axis rotation by torque: 0.0062 deg
```
